**Zhang-Rice singlet: binding energy and first ionisation state**

**Conventions and premises**

The description uses holes. The vacuum |0⟩ has the Cu d shell and the O p shells filled, and removing an electron adds one hole. Spin is σ = ↑, ↓.

1. A CuO₄ plaquette has one Cu orbital d of x²−y² symmetry and four O orbitals pσ that point along the Cu–O bonds. A hole on Cu has energy 0, and a hole on O has energy Δ.
2. Two holes on the Cu site repel with energy U, where 0 < Δ < U. Repulsion between O holes (Up = 0), repulsion between Cu and O holes, and direct O–O hopping are left out.
3. Hopping between Cu and each O neighbour has magnitude t > 0, with signs fixed by the orbital lobes.
4. Before ionisation the plaquette holds one hole in its lowest state. After ionisation it holds two.

Two-hole energies E are measured from Δ, the energy of one Cu hole plus one O hole without hopping. The abbreviation W = U − Δ is used throughout.

**Statement**

(A) The Cu hole couples to one normalised O combination P, of b1g symmetry, with amplitude g = 2t. The three O combinations orthogonal to P do not couple and are called nonbonding.

(B) To second order in t, the states that start from one Cu hole and one O hole have the energies

singlet of d and P: E_S = −8t² [1/Δ + 1/(U − Δ)]
triplet of d and P: E_T = 0
O hole in a nonbonding orbital: E_N = −4t²/Δ

(C) For every t > 0, without expansion in t, the lowest two-hole state of the plaquette is a singlet. It is therefore the first ionisation state.

(D) In a square CuO₂ plane, neighbouring combinations P overlap. If they are orthogonalised into Wannier orbitals and only the coupling inside each cell is kept, then g = 2λ₀t with λ₀ = 0.958. The second-order singlet energy is multiplied by λ₀² = 0.918.

**Proof of (A): the b1g combination**

Place Cu at the origin and let the Cu–Cu distance be 1. The O orbitals X₁ and X₂ sit at +x/2 and −x/2 with their positive lobes towards +x. The orbitals Y₁ and Y₂ sit at +y/2 and −y/2 with their positive lobes towards +y.

The lobes of X₁ and X₂ that face Cu have opposite signs, so their couplings to d have opposite signs. The same holds for Y₁ and Y₂. The d orbital itself changes sign between the x and y directions. The sign pattern for (X₁, X₂, Y₁, Y₂) is therefore (+, −, −, +), up to a common sign that is absorbed in the O orbitals:

H′ = t Σσ d†σ (X₁σ − X₂σ − Y₁σ + Y₂σ) + h.c.

The combination

P = ½ (X₁ − X₂ − Y₁ + Y₂)

is normalised, since 4 × (½)² = 1. The bracket in H′ equals 2P, and hence

H′ = g Σσ (d†σ Pσ + P†σ dσ), g = 2t.

The four O orbitals span a four-dimensional space. Three orthonormal combinations n₁, n₂, n₃ remain beside P, and H′ does not contain them. This proves (A).

**Proof of (B): second-order energies**

*Sectors.* The number of holes in each nonbonding orbital is conserved for each spin, because these orbitals enter the Hamiltonian through their energy Δ alone. Total spin is conserved too. Three kinds of two-hole state can thus be treated separately: both holes in d and P, one hole in a nonbonding orbital, or both holes in nonbonding orbitals.

*Singlet.* Define

|S⟩ = (d†↑ P†↓ − d†↓ P†↑)|0⟩/√2
|dd⟩ = d†↑ d†↓|0⟩
|PP⟩ = P†↑ P†↓|0⟩

The part of H′ that moves a hole from P to d acts on the two terms of |S⟩ as follows, with signs from anticommutation:

d†↓ P↓ d†↑ P†↓|0⟩ = −d†↓ d†↑|0⟩ = |dd⟩
−d†↑ P↑ d†↓ P†↑|0⟩ = d†↑ d†↓|0⟩ = |dd⟩

The two paths add up to 2/√2 = √2. The part that moves a hole from d to P gives

P†↑ d↑ d†↑ P†↓|0⟩ = |PP⟩
−P†↓ d↓ d†↓ P†↑|0⟩ = −P†↓ P†↑|0⟩ = |PP⟩

These paths also add up to √2. Therefore

H′|S⟩ = √2 g (|dd⟩ + |PP⟩).

The state |dd⟩ has total energy U, or E = U − Δ = W. The state |PP⟩ has total energy 2Δ, or E = Δ. The first-order energy vanishes because H′ changes the number of holes on Cu. Second-order perturbation theory sums |matrix element|² divided by (initial minus intermediate energy):

E_S = 2g²/(0 − Δ) + 2g²/(0 − W) = −2g² (1/Δ + 1/W).

Inserting g = 2t gives E_S = −8t² [1/Δ + 1/(U − Δ)].

*Triplet.* With parallel spins, d†↑ P†↑|0⟩ cannot hop in either direction, because the target orbital already holds a hole of that spin. In the state (d†↑ P†↓ + d†↓ P†↑)|0⟩/√2 the two paths to |dd⟩ have opposite signs and cancel, as do the two paths to |PP⟩. Hence H′ annihilates all three triplet states, and E_T = 0 to every order.

*Nonbonding.* Let the O hole be in n_a. It cannot hop to Cu. The Cu hole can hop to P with amplitude g, which leads to two O holes at E = Δ. The spins of both holes are kept, so each spin arrangement has this one path and

E_N = g²/(0 − Δ) = −g²/Δ = −4t²/Δ.

This proves (B). The singlet lies below the nonbonding states by

E_N − E_S = 4t²/Δ + 8t²/(U − Δ) > 0.

**Proof of (C): the order of levels for any t**

In the basis |S⟩, |PP⟩, |dd⟩ the singlet Hamiltonian, measured from Δ, is

| | S | PP | dd |
|---|---|---|---|
| S | 0 | √2 g | √2 g |
| PP | √2 g | Δ | 0 |
| dd | √2 g | 0 | W |

For an eigenvector with energy E and a nonzero S component, the last two rows give the PP and dd components as √2 g/(E − Δ) and √2 g/(E − W) times the S component. The first row then requires f(E) = 0, with

f(E) = E + 2g²/(Δ − E) + 2g²/(W − E).

Below the smaller of Δ and W each term of f increases with E, and f runs from −∞ to +∞. There is one root x_S in this range. It is negative because f(0) > 0. An eigenvector without an S component requires Δ = W and has the positive energy Δ. Hence x_S is the lowest singlet energy.

With one hole in a nonbonding orbital, the other hole moves between d (E = 0) and P (E = Δ) with amplitude g. The lower eigenvalue is

x_N = Δ/2 − √(Δ²/4 + g²) < 0,

and it obeys x_N (x_N − Δ) = g², that is, g²/(Δ − x_N) = −x_N. Inserting this in f gives

f(x_N) = x_N − 2x_N + 2g²/(W − x_N) = −x_N + 2g²/(W − x_N) > 0.

Since f increases in this range, its root lies lower: x_S < x_N. The triplet lies at 0, and two holes in nonbonding orbitals have E = Δ > 0. The lowest levels of each kind are in the order

x_S < x_N < 0 < Δ,

so the singlet is the lowest two-hole state. This proves (C).

The root also shows how (B) arises. From f(x_S) = 0,

|x_S| = 2g² [1/(Δ + |x_S|) + 1/(W + |x_S|)] < 2g² (1/Δ + 1/W).

Thus x_S → 0 as g → 0, and the ratio x_S/g² then tends to −2(1/Δ + 1/W), the second-order result. At finite g the second-order formula gives a larger binding than the root.

**Proof of (D): orthogonal orbitals in the plane**

*Overlap.* In a square plane of N cells, with N → ∞, each O atom belongs to two plaquettes. Let X_k and Y_k be the Bloch operators of the two O orbitals per cell, with phases taken at the O positions. The Bloch sum of the plaquette operators P_R is

P_k = N^(−1/2) Σ_R e^(−ik·R) P_R = i [sin(k_x/2) X_k − sin(k_y/2) Y_k].

Its norm is

S(k) = sin²(k_x/2) + sin²(k_y/2) = 1 − ½ (cos k_x + cos k_y).

In real space this is an overlap of 1 for a plaquette with itself and −¼ with each of its four neighbours.

*Wannier orbitals.* The operators φ_k = P_k/√S(k) are orthonormal. The single point k = 0, where S vanishes, has no weight in the integrals over the zone. The second O combination at each k, orthogonal to φ_k, does not couple to Cu and is nonbonding. Transforming P_k = √S(k) φ_k back to real space gives

P_R = Σ_R′ λ(R − R′) φ_R′
λ(R) = ∫ d²k/(2π)² √S(k) e^(ik·R)

with the integral over −π < k_x, k_y < π. The hopping becomes

H′ = 2t Σ_R Σ_R′ Σσ λ(R − R′) d†_Rσ φ_R′σ + h.c.

*Amplitude inside a cell.* Put γ = ½ (cos k_x + cos k_y) = cos u cos v, with u = (k_x + k_y)/2 and v = (k_x − k_y)/2. Expand √(1 − γ) in the binomial series, which converges absolutely for |γ| ≤ 1. Odd powers of γ average to zero. An even power γ^(2m) averages to the square of the mean of cos^(2m), which is C(2m, m)/4^m. Therefore

λ₀ = λ(0) = Σ_m C(½, 2m) [C(2m, m)/4^m]², m = 0, 1, 2, …

The term m = 0 is 1 and all others are negative, so λ₀ < 1. The sum is λ₀ = 0.9581. Parseval's theorem gives Σ_R λ(R)² = ∫ d²k/(2π)² S(k) = 1, so the amplitudes between different cells carry the summed square 1 − λ₀² = 0.0821.

*Energies.* The further premise is that these intercell amplitudes are dropped. Each cell then has the Hamiltonian used above, with φ in place of P and g = 2λ₀t. The second-order energies become

E_S = −8λ₀²t² [1/Δ + 1/(U − Δ)], E_T = 0, E_N = −4λ₀²t²/Δ.

This proves (D). The nonbonding shift acquires the same factor as the singlet energy. The inequalities in (C) hold for any g > 0 and are unchanged.

**Illustration: the removal state of Sr₂CuO₂Cl₂ at (π/2, π/2)**

Sr₂CuO₂Cl₂ is represented by a model square CuO₂ plane with the assumed parameters t = 1.3 eV, Δ = 3.5 eV and U = 9 eV. The energies below belong to this model.

*The state.* Before ionisation the cells are assumed to hold one hole each in a Néel arrangement, with spin ↑ on sublattice A and spin ↓ on sublattice B. Let a_R↑ remove the one-hole ground state from cell R, and let s†_R create the lowest two-hole singlet there. The removal state with wave vector k is

|k⟩ = (2/N)^(1/2) Σ_(R in A) e^(ik·R) s†_R a_R↑ |Néel⟩.

Its terms are mutually orthogonal and have equal energy, so |k⟩ is an eigenstate of the model with that energy. At k = (π/2, π/2) both cosines vanish and S(k) = 1. The Wannier Bloch orbital φ_k therefore coincides with the plaquette Bloch sum P_k. The factor λ₀ still enters the energy, because each singlet is formed within one cell and λ₀ averages √S over all wave vectors.

*Second order.* The coupling is g = 2λ₀t = 2.49 eV. The formulas give

| Level | E without orthogonalisation (eV) | E with factor λ₀² (eV) |
|---|---|---|
| Singlet | −6.32 | −5.80 |
| Nonbonding | −1.93 | −1.77 |
| Triplet | 0 | 0 |

*Without expansion in t.* The root of f and the closed form for x_N, both with g = 2λ₀t, give

x_S = −3.25 eV, x_N = −1.29 eV.

The second-order singlet energy is 1.78 times the root, so for these parameters the root is the value to use.

*Result.* Let all other cells remain in their one-hole ground states. The lowest removal state of the model at (π/2, π/2) is then the singlet. It lies 1.96 eV below the nonbonding removal states and 3.25 eV below the triplet.